# Aliasing in an 8-bit signature register

**Question.** A built-in self-test reads a register file of two 8-bit words, each once. An 8-bit signature register compresses the two responses. All nonzero error streams are taken as equally likely. Find the fraction that leaves the signature unchanged, and compare it with the result for $L$ words of $m$ bits. **[10 marks]**

**Conventions.** Bits are added modulo 2. An error word is the sum of the observed and the expected word, so a 1 marks a wrong bit. The register starts from the same known state in the faulty and the fault-free case. At each clock, its state $s$ and the input word $x$ give the new state $As+x$, where

- $(As)_0=s_7$,
- $(As)_j=s_{j-1}+s_7$ for $j=2,3,4$,
- $(As)_j=s_{j-1}$ for $j=1,5,6,7$.

## Solution

**1. Signature error [2 marks].** The register is linear, so the difference $d$ between the faulty and the fault-free state obeys the same rule, driven by the error words and starting from $d=0$. For error words $a$, then $b$,

$$d_1=a,\qquad d_2=Aa+b .$$

The error stream is missed when $d_2=0$. Modulo 2 this means

$$b=Aa .$$

**2. Nonsingularity [2 marks].** Suppose $Aa=0$. Bit 0 gives $a_7=0$; the other bits then give $a_0=\dots=a_6=0$. Hence $A$ is nonsingular, and $a\neq0$ implies $b=Aa\neq0$. Every missed stream therefore has errors in both words, and an error confined to one word is detected.

For example, let $a$ have bit 7 alone in error. The stream is missed if $b$ has errors in bits 0, 2, 3 and 4 and in no others.

**3. Count [2 marks].** Each of the $2^8$ words $a$ fixes one $b$. Removing the error-free stream $a=b=0$ leaves $2^8-1$ = 255 missed streams among $2^{16}-1$ = 65535 nonzero ones:

$$P_2=\frac{2^8-1}{2^{16}-1}=\frac{1}{2^8+1}.$$

Numerically, $P_2$ = 0.389105 %, or one stream in 257.

**4. General statement [2 marks].** For $L$ error words $e_1,\dots,e_L$ of $m$ bits and any nonsingular $m\times m$ matrix $A$,

$$d_L=\sum_{t=1}^{L}A^{L-t}e_t .$$

The last word enters with the identity matrix. The first $L-1$ words can thus be chosen freely, and $d_L=0$ then fixes $e_L$. This gives $2^{m(L-1)}$ streams with zero signature error, including the error-free one, so

$$P_L=\frac{2^{mL-m}-1}{2^{mL}-1}.$$

Setting $m=8$ and $L=2$ recovers step 3. The choice of feedback taps does not enter the count.

**5. Comparison with the long-test limit [2 marks].** Subtraction gives

$$2^{-m}-P_L=\frac{2^m-1}{2^m\,(2^{mL}-1)}>0 ,$$

which tends to zero as $L\to\infty$ at fixed $m$. Thus $P_L$ approaches $2^{-m}$ from below. For $m=8$:

| Words $L$ | Missed fraction in % |
|---|---|
| 1 | 0 |
| 2 | 0.389105 |
| 3 | 0.390619 |
| $L\to\infty$ | 0.390625 |

The two-word value lies below the limit by the relative amount $1-2^8P_2=1/(2^8+1)$, which is 0.389 %.

**Answer.** The two-word test misses the fraction $1/(2^8+1)$ of the equally likely nonzero error streams; for long tests the fraction tends to $2^{-8}$.